## Kick-out diffusion and the U-shaped wafer profile

**Student:** Gold enters a wafer from both faces. Why should the centre concentration scale as $1/d$?

**Lecturer:** Take a model wafer of thickness $d$, with Au assumed to move by kick-out, $A_i \rightleftharpoons A_s + I$. Stars mark equilibrium values. If interstitial gold stays at $C_i=C_i^*$, mass action gives
$$C_I = C_I^*C_s^*/C_s .$$
Each new $A_s$ creates one self-interstitial $I$, which must leave through a face. For $C_I\ll C_s$ its storage drops out:
$$\frac{\partial C_s}{\partial t}=-D_I\frac{\partial^2 C_I}{\partial x^2}=\frac{\partial}{\partial x}\!\left(D_{\rm eff}\frac{\partial C_s}{\partial x}\right),\quad D_{\rm eff}=D_0\left(\frac{C_s^*}{C_s}\right)^2,\quad D_0=\frac{D_IC_I^*}{C_s^*}.$$

**Student:** That is nonlinear. Show me something I can solve by hand.

**Lecturer:** Use three interior sites, at $d/4$, $d/2$ and $3d/4$. One site has no shape, and two symmetric sites have no centre. Let $C_s/C_s^*$ be $m$ at the centre and $rm$ at the outer sites, and set $C_I=0$ at the faces. With $h=d/4$,
$$\dot m=\frac{D_0}{h^2}\left(\frac2m-\frac2{rm}\right),\qquad r\dot m=\frac{D_0}{h^2}\left(\frac2{rm}-\frac1m\right)$$
for constant $r$. Multiply the first by $m$ and the second by $rm$, then eliminate $m\dot m$:
$$2r^2-r-2=0,\qquad r=\frac{1+\sqrt{17}}4 .$$
Integrating from $m=0$ at $t=0$ gives
$$m=4\sqrt{5-\sqrt{17}}\;\frac{\sqrt{D_0t}}d .$$
So $m\propto 1/d$, and $r=1.28>1$ makes the profile a U.

**Student:** You cheated at the faces. There $C_I=C_I^*$, not zero.

**Lecturer:** I need $C_I\gg C_I^*$ inside, which means $C_s\ll C_s^*$. We'll check it with numbers.

**Student:** And the continuous wafer?

**Lecturer:** Keep the same premises, with $x$ measured from one face. Try $C_s=C_m(t)\,e^{w^2}$ with $\operatorname{erf}w=|1-2x/d|$. Then $u=e^{-w^2}$ obeys $u''=-2\pi/(d^2u)$, and the diffusion equation leaves
$$\frac{C_m\dot C_m}{C_s^{*2}}=\frac{2\pi D_0}{d^2}.$$
Starting from zero,
$$C_m=C_s^*\,\frac2d\sqrt{\frac{\pi D_IC_I^*t}{C_s^*}},\qquad \operatorname{erf}\sqrt{\ln\frac{C_s}{C_m}}=\left|1-\frac{2x}d\right|.$$

**Student:** Numbers, please.

**Lecturer:** Assume $D_IC_I^*=10^{7}$ cm⁻¹ s⁻¹ and $C_s^*=10^{17}$ cm⁻³, and anneal for 3600 s.

| $d$ (µm) | $C_m$, three sites (cm⁻³) | $C_m$, continuum (cm⁻³) |
|---|---|---|
| 300 | 7.49 × 10¹⁵ | 7.09 × 10¹⁵ |
| 600 | 3.75 × 10¹⁵ | 3.54 × 10¹⁵ |
| 900 | 2.50 × 10¹⁵ | 2.36 × 10¹⁵ |

**Student:** The columns disagree.

**Lecturer:** By the constant factor 1.06, whatever $d$ and $t$ are. Both columns keep $C_md$ fixed, which is the test of the $1/d$ law. At $x=d/4$ the continuum gives $C_s/C_m=1.26$, against $r=1.28$ for three sites.

**Student:** And your zero at the faces?

**Lecturer:** In the three-site column the smallest $C_I/C_I^*$ is 10.4, at the outer sites of the thinnest wafer. In the continuum, $C_s$ diverges at the faces, so the condition $C_s\ll C_s^*$ excludes the layers next to them.